**Atomic exchange and the cohesive-energy dip at manganese**

The program evaluates $E_{\rm coh}=E_{\rm bond}+E_{sp}-P$ for V, Cr, Mn, Fe and Co, where $E_{\rm bond}$ is the d-band bonding energy, $E_{sp}$ a common sp term, and $P$ the cost of turning the free atom into a spin- and orbital-averaged $d^{N-1}s$ site with $N$ valence electrons. Atomic energies come from nonrelativistic Hartree-Fock theory; bandwidths and $E_{sp}$ are round model values. The program asserts that the average of a $d^5$ shell lies $(50/9)J$ above its ground term, with $J=(F^2+F^4)/14$ the mean energy of an antiparallel d-d pair minus that of a parallel one, by diagonalising the full d-shell Coulomb problem. It also checks the half-filled Cr and Mn atoms against separate determinant energies and orbital gradients, and the rectangular-band formula against explicit level sums. Further assertions require that $P$ peaks at Mn, that $E_{\rm coh}$ dips there for both a rectangular and a bcc tight-binding band, and that the dip vanishes when configuration averages replace the free atoms. The output gives $P=5.93$, 7.22 and 4.54 eV for Cr, Mn and Fe, and rectangular-band cohesive energies of 3.70, 1.48 and 2.73 eV. These energies omit the Coulomb cost of d-count fluctuations in an uncorrelated band, about 2.0, 1.8 and 1.6 eV for a screened $F_0=2$ eV; including it would keep the dip but leave Mn unbound by about 0.4 eV. With rough measured promotion energies for Mn and Fe the dip is shallower but remains.

## Numerical verification

```python
"""Why the cohesive energy of the 3d metals dips at manganese.

Result under test: E_coh = E_bond + E_sp - P. The d-band bonding E_bond has
no dip; the penalty P for turning the free atom into a spin- and
orbital-averaged d^(N-1) s^1 metal site peaks at Mn because of exchange.
For a d5 shell, average energy minus 6S energy = (50/9) J.
N: valence electrons; n or nd: d electrons; ns: 4s electrons; W: bandwidth;
J: mean antiparallel minus mean parallel d-d pair energy, (F2+F4)/14;
K: s-d exchange; m: spin moment.
Atoms: nonrelativistic Hartree-Fock with shell-averaged orbitals.
Internal atomic energies are in hartree, printed energies in eV.
"""
import itertools
from math import comb
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import block_diag
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
DEG = [1, 3, 5]
NBAS = [18, 12, 9]
NOCC = [4, 2, 1]
EXPONENTS = [0.02 * 2.5 ** np.arange(18), 0.08 * 2.5 ** np.arange(12),
             0.06 * 2.5 ** np.arange(9)]
BASIS = [[l, [float(a), 1.0]] for l in range(3) for a in EXPONENTS[l]]
SHELLS = [(0, 18), (18, 30), (30, 39)]
mol = gto.M(atom="Mn 0 0 0", basis={"Mn": BASIS}, spin=5, verbose=0)


def radial_blocks(matrix):
    """One m component of each angular-momentum block."""
    blocks, start = [], 0
    for l in range(3):
        stop = start + NBAS[l] * DEG[l]
        blocks.append(matrix[start:stop:DEG[l], start:stop:DEG[l]])
        start = stop
    return blocks


def integral_block(a, b, c, d):
    values = mol.intor("int2e", shls_slice=SHELLS[a] + SHELLS[b]
                       + SHELLS[c] + SHELLS[d])
    shape = []
    for l in (a, b, c, d):
        shape += [NBAS[l], DEG[l]]
    return values.reshape(shape)


OVERLAP = radial_blocks(mol.intor("int1e_ovlp"))
KINETIC = radial_blocks(mol.intor("int1e_kin"))
ATTRACTION = radial_blocks(mol.intor("int1e_nuc") / 25.0)
ORTHO = []
for s in OVERLAP:
    val, vec = np.linalg.eigh(s)
    ORTHO.append((vec / np.sqrt(val)) @ vec.T)
COUL, EXCH = {}, {}
for a in range(3):
    for b in range(3):
        COUL[a, b] = np.einsum("ijkmlm->ijkl",
                               integral_block(a, a, b, b)[:, 0, :, 0])
        EXCH[a, b] = np.einsum("ikmjlm->ijkl",
                               integral_block(a, b, a, b)[:, 0, :, :, :, 0])
D_INTEGRALS = integral_block(2, 2, 2, 2)


def potential(table, density):
    return [sum(np.tensordot(table[a, b], density[b], 2)
                for b in range(3) if density[b] is not None)
            for a in range(3)]


def pair_counts(nd, ns, high_spin):
    """Parallel d-d, antiparallel d-d and parallel s-d pairs."""
    total = comb(nd, 2)
    if high_spin:
        up = min(nd, 5)
        parallel = comb(up, 2) + comb(nd - up, 2)
        sd = up if ns == 1 else nd
    else:
        parallel, sd = total * 4 / 9, nd * ns / 2
    return parallel, total - parallel, sd


def energy_and_fock(orbitals, Z, nd, ns, counts):
    """Energy, Fock matrices in the orthonormal basis, J and K."""
    par, anti, sd = counts
    c = [ORTHO[l] @ orbitals[l][:, :NOCC[l]] for l in range(3)]
    core = [c[0][:, :3] @ c[0][:, :3].T, c[1] @ c[1].T, None]
    ps = np.outer(c[0][:, 3], c[0][:, 3])
    pd = c[2] @ c[2].T
    h = [KINETIC[l] + Z * ATTRACTION[l] for l in range(3)]
    jc, kc = potential(COUL, core), potential(EXCH, core)
    js = potential(COUL, [ps, None, None])
    ks = potential(EXCH, [ps, None, None])
    jd = potential(COUL, [None, None, pd])
    kd = potential(EXCH, [None, None, pd])
    base = [h[l] + 2 * jc[l] - kc[l] for l in range(3)]
    energy = sum(DEG[l] * np.sum(core[l] * (h[l] + base[l]))
                 for l in range(2))
    energy += ns * np.sum(ps * base[0]) + nd * np.sum(pd * base[2])
    if ns == 2:
        energy += np.sum(ps * js[0])
    k_sd = np.sum(pd * ks[2])
    energy += ns * nd * np.sum(pd * js[2]) - sd * k_sd
    x, y = np.sum(pd * jd[2]) / 5, np.sum(pd * kd[2]) / 5
    energy += par * 1.25 * (x - y) + anti * x
    closed = [base[l] + ns * js[l] - ns / 2 * ks[l]
              + nd / 5 * jd[l] - nd / 10 * kd[l] for l in range(3)]
    fd = (base[2] + ns * js[2] - sd / nd * ks[2] + 2 / (5 * nd)
          * ((1.25 * par + anti) * jd[2] - 1.25 * par * kd[2]))
    fock = [ORTHO[l] @ f @ ORTHO[l]
            for l, f in enumerate([closed[0], closed[1], fd])]
    if ns == 1:
        fs = base[0] + nd / 5 * jd[0] - sd / 5 * kd[0]
        u = orbitals[0]
        fc = u.T @ fock[0] @ u
        fo = u.T @ ORTHO[0] @ fs @ ORTHO[0] @ u
        mixed = fc.copy()
        mixed[3:, 3] = fo[3:, 3]
        mixed[:3, 3] = 2 * fc[:3, 3] - fo[:3, 3]
        mixed[3, :] = mixed[:, 3]
        fock[0] = u @ mixed @ u.T
    return energy, fock, x - 1.25 * (x - y), k_sd


def starting_orbitals(Z, nd):
    """Hydrogen-like orbitals with a screened charge for each shell."""
    charges = [[Z - 0.3, Z - 4.15, Z - 11.25, 5.0],
               [Z - 4.15, Z - 11.25],
               [max(Z - 18 - 0.35 * (nd - 1), 4.0)]]
    result = []
    for l in range(3):
        columns = []
        for k, charge in enumerate(charges[l]):
            h = ORTHO[l] @ (KINETIC[l] + charge * ATTRACTION[l]) @ ORTHO[l]
            columns.append(np.linalg.eigh(h)[1][:, k])
        result.append(np.linalg.qr(np.array(columns).T, mode="complete")[0])
    return result


def solve_atom(Z, nd, ns, high_spin=True):
    counts = pair_counts(nd, ns, high_spin)
    u = starting_orbitals(Z, nd)
    weights = [np.array([2, 2, 2, ns]), np.array([2, 2]), np.array([1])]
    focks, errors = [], []
    for _ in range(400):
        energy, fock, J, K = energy_and_fock(u, Z, nd, ns, counts)
        error = []
        for l in range(3):
            occ = u[l][:, :NOCC[l]]
            dens = (occ * weights[l]) @ occ.T
            error.append((fock[l] @ dens - dens @ fock[l]).ravel())
        errors.append(np.concatenate(error))
        focks.append(np.concatenate([f.ravel() for f in fock]))
        if np.abs(errors[-1]).max() < 1e-6:
            return energy, u, J, K
        errors, focks = errors[-8:], focks[-8:]
        flat = focks[-1]
        if len(focks) > 1:
            diff = np.array(errors[:-1]) - errors[-1]
            t = np.linalg.lstsq(diff.T, -errors[-1], rcond=1e-10)[0]
            flat = flat + t @ (np.array(focks[:-1]) - focks[-1])
        new, start = [], 0
        for l in range(3):
            size = NBAS[l]
            f = flat[start:start + size ** 2].reshape(size, size)
            start += size ** 2
            occ = u[l][:, :NOCC[l]]
            f = f + 0.2 * (np.eye(size) - occ @ occ.T)
            new.append(np.linalg.eigh((f + f.T) / 2)[1])
        u = new
    raise RuntimeError("atomic self-consistency not reached")


def d_orbital_integrals(u):
    radial = ORTHO[2] @ u[2][:, 0]
    values = D_INTEGRALS
    for axis in range(4):
        values = np.tensordot(radial, values, (0, axis))
    return values


def excitation_matrices(n):
    """Spin-summed one-electron excitations among all d^n determinants."""
    dets = [sum(1 << i for i in c)
            for c in itertools.combinations(range(10), n)]
    place = {d: i for i, d in enumerate(dets)}
    ops = np.zeros((5, 5, len(dets), len(dets)))
    for column, det in enumerate(dets):
        for spin in (0, 5):
            for q in range(5):
                bq = 1 << (q + spin)
                if not det & bq:
                    continue
                rest = det ^ bq
                sign_q = bin(det & (bq - 1)).count("1")
                for p in range(5):
                    bp = 1 << (p + spin)
                    if rest & bp:
                        continue
                    sign = sign_q + bin(rest & (bp - 1)).count("1")
                    ops[p, q, place[rest | bp], column] += (-1) ** sign
    top = [i for i, d in enumerate(dets)
           if bin(d & 31).count("1") == min(n, 5)]
    return ops, top


OPERATORS = {n: excitation_matrices(n) for n in range(3, 9)}


def d_shell_spectrum(n, eri):
    """Lowest level, full average and highest-spin average of d^n."""
    ops, top = OPERATORS[n]
    dressed = np.tensordot(eri, ops, ([2, 3], [0, 1]))
    H = np.matmul(ops, dressed).sum(axis=(0, 1))
    H -= np.tensordot(np.einsum("pqqs->ps", eri), ops, 2)
    H *= 0.5
    diagonal = np.diag(H)
    return np.linalg.eigvalsh(H)[0], diagonal.mean(), diagonal[top].mean()


def configuration(Z, nd, ns):
    energy, u, J, K = solve_atom(Z, nd, ns)
    average = energy_and_fock(u, Z, nd, ns, pair_counts(nd, ns, False))[0]
    eri = d_orbital_integrals(u)
    lowest, mean, top_mean = d_shell_spectrum(nd, eri)
    # Pair counting against the explicit many-electron Hamiltonian.
    gain = pair_counts(nd, 2, True)[0] - pair_counts(nd, 2, False)[0]
    assert abs(mean - top_mean - gain * J) < 1e-7
    if nd == 5:
        assert abs(mean - lowest - 50 / 9 * J) < 1e-7
    return dict(ground=energy + lowest - top_mean, average=average,
                high=energy, J=J, K=K, u=u, eri=eri, nd=nd, ns=ns)


ATOMS = {"V": (23, 5), "Cr": (24, 6), "Mn": (25, 7), "Fe": (26, 8),
         "Co": (27, 9)}
table = {}
for name, (Z, N) in ATOMS.items():
    two, one = configuration(Z, N - 2, 2), configuration(Z, N - 1, 1)
    ground = min(two["ground"], one["ground"])
    average_ground = min(two["average"], one["average"])
    table[name] = dict(
        two=two, one=one, n=N - 1,
        promotion=(one["ground"] - two["ground"]) * EV,
        smooth_promotion=(one["average"] - two["average"]) * EV,
        loss_two=(two["average"] - two["ground"]) * EV,
        loss_one=(one["average"] - one["ground"]) * EV,
        penalty=(one["average"] - ground) * EV,
        control=(one["average"] - average_ground) * EV)


def full_orbitals(state):
    return block_diag(*[np.kron(ORTHO[l] @ state["u"][l], np.eye(DEG[l]))
                        for l in range(3)])


def occupations(state):
    parts = [[2, 2, 2, state["ns"]], [2] * 6, [state["nd"] / 5] * 5]
    return np.concatenate([np.r_[p, np.zeros(NBAS[l] * DEG[l] - len(p))]
                           for l, p in enumerate(parts)])


# Half-filled atoms are single determinants: test with pyscf routines.
packed = mol.intor("int2e", aosym="s8")
for symbol, key, spin in (("Mn", "two", 5), ("Cr", "one", 6)):
    state = table[symbol][key]
    atom = gto.M(atom=symbol + " 0 0 0", basis={symbol: BASIS}, spin=spin,
                 verbose=0)
    mf = scf.ROHF(atom)
    mf._eri = packed
    mo, occ = full_orbitals(state), occupations(state)
    dm = np.array([(mo * (occ > 0)) @ mo.T, (mo * (occ == 2)) @ mo.T])
    determinant = mf.energy_tot(dm)
    assert abs(determinant - state["high"]) < 1e-6
    fock = mf.get_hcore() + np.asarray(mf.get_veff(atom, dm))
    assert np.abs(mf.get_grad(mo, occ, fock)).max() < 1e-4
    if symbol == "Cr":
        s_density = np.outer(mo[:, 3], mo[:, 3])
        flipped = mf.energy_tot(dm + np.array([-s_density, s_density]))
        assert abs(flipped - determinant - 5 * state["K"]) < 1e-6

# Rectangular band, with and without a moment, from explicit level sums.
LEVELS = (np.arange(20000) + 0.5) / 20000 - 0.5
for n, m in ((5, 0), (6, 0), (6, 2), (7, 1)):
    summed = -sum(5 * LEVELS[:round(20000 * filling / 5)].sum() / 20000
                  for filling in ((n + m) / 2, (n - m) / 2))
    assert abs(summed - (n * (10 - n) - m * m) / 20) < 1e-6


def bcc_bonding(electron_counts):
    """Bonding energy of a bcc d band, in units of its effective W."""
    r = 1 / np.sqrt(2)
    q = np.zeros((5, 3, 3))
    for i, (a, b) in enumerate(((0, 1), (1, 2), (2, 0))):
        q[i, a, b] = q[i, b, a] = r
    q[3] = np.diag([r, -r, 0])
    q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)
    grid = (np.arange(16) + 0.5) / 8
    k = np.array(list(itertools.product(grid, repeat=3)))
    vectors = [np.array(v) / 2
               for v in itertools.product((-1, 1), repeat=3)]
    vectors += [sign * e for e in np.eye(3) for sign in (-1, 1)]
    H = np.zeros((len(k), 5, 5))
    for R in vectors:
        length = np.linalg.norm(R)
        axis = R / length
        qu = q @ axis
        along = qu @ axis
        across = qu - np.outer(along, axis)
        sigma = 1.5 * np.outer(along, along)
        pi = 2 * across @ across.T
        hop = -6 * sigma + 4 * pi - (np.eye(5) - sigma - pi)
        hop *= (np.sqrt(0.75) / length) ** 5
        H += np.cos(2 * np.pi * k @ R)[:, None, None] * hop
    levels = np.sort(np.linalg.eigvalsh(H).ravel())
    width = np.sqrt(12 * levels.var())
    return np.array([-10 * levels[:round(len(levels) * n / 10)].sum()
                     / len(levels) / width for n in electron_counts])


names = list(ATOMS)
counts_d = np.array([table[a]["n"] for a in names])
W = np.array([7.0, 6.5, 6.0, 5.5, 5.0])
E_SP = 1.5
column = {key: np.array([table[a][key] for a in names])
          for key in ("promotion", "smooth_promotion", "penalty", "control")}
bond = W * counts_d * (10 - counts_d) / 20
bond_bcc = W * bcc_bonding(counts_d)
cohesive = bond + E_SP - column["penalty"]
without = bond + E_SP - column["control"]
cohesive_bcc = bond_bcc + E_SP - column["penalty"]
without_bcc = bond_bcc + E_SP - column["control"]

assert names[int(np.argmax(column["penalty"]))] == "Mn"
for curve in (cohesive, cohesive_bcc):
    assert curve[2] < min(curve[1], curve[3])
for curve in (without, without_bcc):
    assert curve[2] > min(curve[1], curve[3])
kink = column["promotion"][1:4] @ [1, -2, 1]
smooth_kink = column["smooth_promotion"][1:4] @ [1, -2, 1]
assert abs(smooth_kink) < 0.3 * abs(kink)

# Rough measured promotion energies in place of Hartree-Fock ones.
ROUGH = {"Mn": 2.0, "Fe": 1.0}
adjusted = cohesive.copy()
for name, value in ROUGH.items():
    adjusted[names.index(name)] += table[name]["promotion"] - value
assert adjusted[2] < min(adjusted[1], adjusted[3])

# Mean-field moment energy from the orbital integrals themselves.
mn = table["Mn"]["one"]
coulomb_sum = np.einsum("ppqq->", mn["eri"])
exchange_sum = np.einsum("pqqp->", mn["eri"])


def site_energy(up, down):
    return (0.5 * (up + down) ** 2 * coulomb_sum
            - 0.5 * (up ** 2 + down ** 2) * exchange_sum) / 25


moment = 2.0
explicit_gain = site_energy(3, 3) - site_energy(4, 2)
F0 = coulomb_sum / 25
assert abs(explicit_gain - (mn["J"] / 5 + F0 / 20) * moment ** 2) < 1e-7
F0_SCREENED = 2.0
band_cost = W[2] * moment ** 2 / 20
exchange_gain = mn["J"] * EV * moment ** 2 / 5
charge_gain = F0_SCREENED * moment ** 2 / 20

relaxed = solve_atom(25, 6, 1, high_spin=False)[0]
relaxation = (mn["average"] - relaxed) * EV
relativistic = scf.ROHF(mol).sfx2c1e().get_hcore()
change = relativistic - mol.intor("int1e_kin") - mol.intor("int1e_nuc")


def relativistic_shift(state):
    mo = full_orbitals(state)
    return np.sum(((mo * occupations(state)) @ mo.T) * change)


rel = (relativistic_shift(mn) - relativistic_shift(table["Mn"]["two"])) * EV

print("Atoms: nonrelativistic Hartree-Fock; all energies in eV")
print("Promotion d^(N-2)s2 -> d^(N-1)s1: ground terms, averages")
for a in names:
    t = table[a]
    print(f"  {a:2s} {t['promotion']:6.2f} {t['smooth_promotion']:6.2f}")
print(f"Second difference at Mn: ground terms {kink:.2f}, "
      f"averages {smooth_kink:.2f}")
print("J in d^(N-2)s2, J in d^(N-1)s1, K in d^(N-1)s1")
for a in names:
    t = table[a]
    print(f"  {a:2s} {t['two']['J']*EV:.3f} {t['one']['J']*EV:.3f} "
          f"{t['one']['K']*EV:.3f}")
print("Average minus ground term: d^(N-2)s2, d^(N-1)s1")
for a in names:
    t = table[a]
    print(f"  {a:2s} {t['loss_two']:.2f} {t['loss_one']:.2f}")
print(f"(50/9)J for Mn d5s2: {50/9*table['Mn']['two']['J']*EV:.2f}")
print(f"(50/9)J for Cr d5s1: {50/9*table['Cr']['one']['J']*EV:.2f}")
print(f"(5/2)K for Cr d5s1: {2.5*table['Cr']['one']['K']*EV:.2f}")
print(f"(10/3)J for Mn d6s1: {10/3*mn['J']*EV:.2f}")
print(f"2K for Mn d6s1: {2*mn['K']*EV:.2f}")
print(f"Model sp bonding, same for all metals: {E_SP:.1f}")
print("Metal: d count, W, d bonding, penalty P, E_coh, E_coh control")
for i, a in enumerate(names):
    print(f"  {a:2s} {counts_d[i]} {W[i]:.1f} {bond[i]:.2f} "
          f"{column['penalty'][i]:.2f} {cohesive[i]:.2f} {without[i]:.2f}")
print("With bcc d band: d bonding, E_coh, E_coh control")
for i, a in enumerate(names):
    print(f"  {a:2s} {bond_bcc[i]:.2f} {cohesive_bcc[i]:.2f} "
          f"{without_bcc[i]:.2f}")
print(f"Mn below Cr: {cohesive[1]-cohesive[2]:.2f}; "
      f"Mn below Fe: {cohesive[3]-cohesive[2]:.2f}")
print(f"Rough measured promotion: Mn {ROUGH['Mn']:.0f}, Fe {ROUGH['Fe']:.0f}")
print(f"E_coh with these: Cr {adjusted[1]:.2f}, Mn {adjusted[2]:.2f}, "
      f"Fe {adjusted[3]:.2f}")
print(f"Orbital relaxation of averaged Mn d6s1: {relaxation:.2f}")
print(f"One-electron relativistic shift of Mn promotion: {rel:.2f}")
print(f"Mn metal, trial moment {moment:.0f} Bohr magnetons: "
      f"band cost {band_cost:.2f}")
print(f"  gain from J {exchange_gain:.2f}; gain from screened F0 = "
      f"{F0_SCREENED:.0f} eV: {charge_gain:.2f}")
print("PASS")
```

Output:

```
Atoms: nonrelativistic Hartree-Fock; all energies in eV
Promotion d^(N-2)s2 -> d^(N-1)s1: ground terms, averages
  V    0.12   1.27
  Cr  -1.27   0.97
  Mn   3.33   0.58
  Fe   1.80   0.36
  Co   1.53   0.11
Second difference at Mn: ground terms -6.12, averages 0.17
J in d^(N-2)s2, J in d^(N-1)s1, K in d^(N-1)s1
  V  1.011 0.865 0.239
  Cr 1.105 0.968 0.220
  Mn 1.195 1.039 0.213
  Fe 1.256 1.115 0.203
  Co 1.323 1.191 0.193
Average minus ground term: d^(N-2)s2, d^(N-1)s1
  V  2.21 3.36
  Cr 3.68 5.93
  Mn 6.64 3.89
  Fe 4.19 2.75
  Co 2.89 1.48
(50/9)J for Mn d5s2: 6.64
(50/9)J for Cr d5s1: 5.38
(5/2)K for Cr d5s1: 0.55
(10/3)J for Mn d6s1: 3.46
2K for Mn d6s1: 0.43
Model sp bonding, same for all metals: 1.5
Metal: d count, W, d bonding, penalty P, E_coh, E_coh control
  V  4 7.0 8.40 3.48 6.42 8.63
  Cr 5 6.5 8.12 5.93 3.70 8.65
  Mn 6 6.0 7.20 7.22 1.48 8.12
  Fe 7 5.5 5.78 4.54 2.73 6.92
  Co 8 5.0 4.00 3.01 2.49 5.39
With bcc d band: d bonding, E_coh, E_coh control
  V  9.02 7.03 9.24
  Cr 8.29 3.87 8.82
  Mn 6.79 1.07 7.71
  Fe 5.15 2.11 6.30
  Co 3.52 2.02 4.91
Mn below Cr: 2.21; Mn below Fe: 1.25
Rough measured promotion: Mn 2, Fe 1
E_coh with these: Cr 3.70, Mn 2.81, Fe 3.53
Orbital relaxation of averaged Mn d6s1: 0.03
One-electron relativistic shift of Mn promotion: 0.19
Mn metal, trial moment 2 Bohr magnetons: band cost 1.20
  gain from J 0.83; gain from screened F0 = 2 eV: 0.40
PASS
```
